# Conductivity of a Solid with Incrementally Added Insulating Spherical Pores: a program that tests the result

```python
# Result under test: insulating spherical pores added in small steps, each step
# with pores much larger than the earlier ones, give k/k0 = (1 - p)**(3/2).
# k0: conductivity of the dense solid, k: of the porous solid, p: porosity,
# ki: conductivity of the pore content, f: volume fraction added in one step.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.spatial import cKDTree
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.constants import Stefan_Boltzmann as SIGMA


def ball_conductivity(f, pore_ratio=0.0, step=0.005, n_mu=12):
    """Mean flux / mean gradient of a unit ball with a concentric pore.

    Finite volumes in ln(r) and mu = cos(theta); surface temperature = z.
    The host has conductivity 1, the pore has conductivity pore_ratio.
    """
    log_span = -np.log(f) / 3
    n_out = max(4, int(round(log_span / step)))
    h = log_span / n_out
    n_in = int(round(3.0 / h))
    n_r = n_in + n_out
    r_face = np.exp(h * (np.arange(n_r + 1) - n_r))
    k_cell = np.where(np.arange(n_r) < n_in, max(pore_ratio, 1e-9), 1.0)
    k_face = 2 * k_cell[1:] * k_cell[:-1] / (k_cell[1:] + k_cell[:-1])
    g = r_face[1:-1] * k_face / h
    g_surface = 2.0 / h
    diagonal = np.zeros(n_r)
    diagonal[:-1] += g
    diagonal[1:] += g
    diagonal[-1] += g_surface
    radial = sp.diags([-g, diagonal, -g], [-1, 0, 1])
    d_mu = 2.0 / n_mu
    mu_face = -1 + d_mu * np.arange(1, n_mu)
    mu = -1 + d_mu * (np.arange(n_mu) + 0.5)
    w = (1 - mu_face**2) / d_mu**2
    diagonal_mu = np.zeros(n_mu)
    diagonal_mu[:-1] += w
    diagonal_mu[1:] += w
    angular = sp.diags([-w, diagonal_mu, -w], [-1, 0, 1])
    matrix = (sp.kron(radial, sp.identity(n_mu))
              + sp.kron(sp.diags([k_cell * np.diff(r_face)], [0]), angular))
    rhs = np.zeros((n_r, n_mu))
    rhs[-1] = g_surface * mu
    temperature = spsolve(matrix.tocsc(), rhs.ravel()).reshape(n_r, n_mu)
    surface_flux = g_surface * (mu - temperature[-1])
    return np.sum(mu * surface_flux) / np.sum(mu**2)


def cell_conductivity(solid, axis=0):
    """Conductivity of a periodic voxel cell (solid = 1, pores = 0)."""
    n = solid.size
    index = np.arange(n).reshape(solid.shape)
    tails, heads, drives = [], [], []
    for d in range(3):
        bond = solid & np.roll(solid, -1, d)
        tails.append(index[bond])
        heads.append(np.roll(index, -1, d)[bond])
        drives.append(np.full(int(bond.sum()), float(d == axis)))
    tail, head, drive = map(np.concatenate, (tails, heads, drives))
    m = drive.size
    rows = np.tile(np.arange(m), 2)
    values = np.concatenate([np.ones(m), -np.ones(m)])
    difference = sp.csr_matrix(
        (values, (rows, np.concatenate([head, tail]))), shape=(m, n))
    laplace = (difference.T @ difference).tocsr()
    residual = -(difference.T @ drive)
    u = np.zeros(n)
    direction = residual.copy()
    rr = residual @ residual
    target = 1e-10 * rr
    for _ in range(1500):
        if rr <= target:
            break
        image = laplace @ direction
        alpha = rr / (direction @ image)
        u += alpha * direction
        residual -= alpha * image
        rr_new = residual @ residual
        direction = residual + (rr_new / rr) * direction
        rr = rr_new
    assert rr <= target, "conjugate gradients did not converge"
    flux = drive + difference @ u
    return flux @ flux / n


def filled_pore_ratio(p, pore_ratio):
    """k/k0 from the integrated incremental law with pore conductivity ki."""
    def balance(x):
        return (x - pore_ratio) / (1 - pore_ratio) * x**(-1 / 3) - (1 - p)
    return brentq(balance, pore_ratio, 1.0, xtol=1e-13)


# --- One pore: dilute coefficients from the solved temperature field
f_small = 0.01
slope_empty = (1 - ball_conductivity(f_small)) / f_small
slope_filled = (1 - ball_conductivity(f_small, 0.2)) / f_small
slope_filled_theory = 3 * (1 - 0.2) / (2 + 0.2)
assert abs(slope_empty - 1.5) < 0.02       # O(f) remainder is about 0.008
assert abs(slope_filled - slope_filled_theory) < 0.02
print(f"Pore fraction in single-pore test: {f_small:.2f}")
print(f"Dilute coefficient, empty pore (numerical): {slope_empty:.3f}")
print(f"Dilute coefficient, ki/k=0.2 (numerical): {slope_filled:.3f}")
print(f"Dilute coefficient, ki/k=0.2 (formula): {slope_filled_theory:.3f}")

# --- Volume balance: new pores partly fall on old ones
rng = np.random.default_rng(4)
radius, count = 0.04, 2400
added = count * 4 / 3 * np.pi * radius**3
tree = cKDTree(rng.random((count, 3)), boxsize=1.0)
measured_p = np.mean(tree.query(rng.random((100000, 3)))[0] < radius)
balance_p = 1 - np.exp(-added)
assert abs(measured_p - balance_p) < 0.035  # scatter of one finite sample
print(f"Total pore volume added / box volume: {added:.3f}")
print(f"Porosity measured with random spheres: {measured_p:.3f}")
print(f"Porosity from dp = (1-p) dphi: {balance_p:.3f}")

# --- A large pore among small ones sees the effective host
n = 64
i = np.arange(n)
inner = (i % 4 == 1) | (i % 4 == 2)
small_solid = ~(inner[:, None, None] & inner[None, :, None]
                & inner[None, None, :])
x = (i + 0.5) / n - 0.5
large_solid = (x[:, None, None]**2 + x[None, :, None]**2
               + x[None, None, :]**2) > 0.40**2
k_small = cell_conductivity(small_solid[:4, :4, :4])
k_large = cell_conductivity(large_solid)
k_both = cell_conductivity(small_solid & large_solid)
host_rule = k_small * k_large
dense_rule = k_small - (1 - k_large)
assert abs(k_both / host_rule - 1) < 0.04   # finite size ratio of the pores
assert abs(k_both - host_rule) < 0.5 * abs(k_both - dense_rule)
print(f"Voxel cell, porosity of small pores: {1 - small_solid.mean():.3f}")
print(f"Voxel cell, porosity of large pore: {1 - large_solid.mean():.3f}")
print(f"Voxel k/k0, small pores only: {k_small:.3f}")
print(f"Voxel k/k0, large pore only: {k_large:.3f}")
print(f"Voxel k/k0, both: {k_both:.3f}")
print(f"Rule 'large pore sees porous host': {host_rule:.3f}")
print(f"Rule 'large pore sees dense solid': {dense_rule:.3f}")

# --- Repeated numerical steps approach the 3/2 power
p_test = 0.5
power_law = (1 - p_test)**1.5
errors = []
print(f"Porosity in step test: {p_test:.2f}")
for stages in (1, 4, 20, 80):
    f_step = 1 - (1 - p_test)**(1 / stages)
    staged = ball_conductivity(f_step)**stages
    errors.append(abs(staged / power_law - 1))
    print(f"k/k0 after {stages} equal steps: {staged:.4f}")
    if stages == 1:
        one_stage = (1 - p_test) / (1 + p_test / 2)
        assert abs(staged - one_stage) < 2e-3
assert all(b < a for a, b in zip(errors, errors[1:]))
assert errors[-1] < 0.01
print(f"k/k0 from (1-p)^(3/2): {power_law:.4f}")
print(f"k/k0 if overlap is ignored, exp(-3p/2): {np.exp(-1.5*p_test):.4f}")

# --- Integrated law for conducting pores against numerical integration
ki_test = 0.2
solution = solve_ivp(
    lambda p, k: 3 * k * (ki_test - k) / ((1 - p) * (ki_test + 2 * k)),
    (0, p_test), [1.0], rtol=1e-9, atol=1e-11)
assert abs(solution.y[0, -1] - filled_pore_ratio(p_test, ki_test)) < 1e-6
print(f"k/k0 at p=0.5, ki/k0=0.2 (integrated): {solution.y[0, -1]:.4f}")

# --- Worked example: round values, regime of an oxide thermal barrier coating
k0, porosity, thickness = 2.0, 0.15, 250e-6
t_hot, t_cold = 1400.0, 1200.0
t_mean = (t_hot + t_cold) / 2
ratio = (1 - porosity)**1.5
k_porous = k0 * ratio
gradient = (t_hot - t_cold) / thickness
print(f"Dense conductivity: {k0:.2f} W/(m K)")
print(f"Coating porosity: {porosity:.2f}")
print(f"Coating thickness: {thickness*1e6:.0f} um")
print(f"Hot face, cold face: {t_hot:.0f} K, {t_cold:.0f} K")
print(f"Conductivity ratio k/k0: {ratio:.4f}")
print(f"Porous conductivity: {k_porous:.3f} W/(m K)")
print(f"Heat flux, porous coating: {k_porous*gradient/1e6:.3f} MW/m2")
print(f"Heat flux, dense coating: {k0*gradient/1e6:.3f} MW/m2")
print(f"Dense thickness of equal resistance: {thickness/ratio*1e6:.0f} um")
print(f"Porosity that halves k: {1 - 0.5**(2/3):.3f}")

# --- Neglected effects for the same coating
k_gas = 0.08
largest_diameter, smallest_diameter = 2e-6, 0.1e-6
phonon_path = 1e-9
gas_change = filled_pore_ratio(porosity, k_gas / k0) / ratio - 1
k_cavity = 4 * SIGMA * t_mean**3 * largest_diameter / 2
cavity_change = filled_pore_ratio(porosity, k_cavity / k0) / ratio - 1

# Black spherical cavity: net emission at the pole, wall temperature linear in z
wall_rise = 1.0
received = quad(lambda a: 2 * np.cos(a) * np.sin(a) * SIGMA
                * (t_mean - wall_rise * np.cos(2 * a))**4, 0, np.pi / 2)[0]
net_emission = SIGMA * (t_mean + wall_rise)**4 - received
k_cavity_direct = net_emission / wall_rise * largest_diameter / 2
assert abs(k_cavity_direct / k_cavity - 1) < 0.01

# Photon diffusion far from the faces, against the directly integrated intensity;
# both take all extinction as absorption, so strong scattering is not covered
refractive_index, extinction = 2.1, 3e4
k_photon = 16 * refractive_index**2 * SIGMA * t_mean**3 / (3 * extinction)
path, path_weight = np.polynomial.laguerre.laggauss(12)
cosine, cosine_weight = np.polynomial.legendre.leggauss(12)
origin = -np.outer(cosine, path) / extinction
emission = refractive_index**2 * SIGMA / np.pi * (t_mean + gradient*origin)**4
photon_flux = 2 * np.pi * np.sum(cosine_weight * cosine
                                 * (emission @ path_weight))
assert abs(-photon_flux / gradient / k_photon - 1) < 0.01

one_stage_ratio = (1 - porosity) / (1 + porosity / 2)

# Flat pores, 5:1, dilute coefficient averaged over the three directions
flat_solid = np.ones((40, 40, 40), dtype=bool)
flat_solid[18:22, 10:30, 10:30] = False
flat_p = 1 - flat_solid.mean()
k_across = cell_conductivity(flat_solid, 0)
k_along = cell_conductivity(flat_solid, 1)
flat_exponent = (1 - (k_across + 2 * k_along) / 3) / flat_p
assert flat_exponent > 1.7
k_flat = k0 * (1 - porosity)**flat_exponent

print(f"Pore gas conductivity (rough, bulk): {k_gas:.2f} W/(m K)")
print(f"Change of k by pore gas: {100*gas_change:+.2f} %")
print(f"Largest pore diameter: {largest_diameter*1e6:.1f} um")
print(f"Radiative pore conductivity: {k_cavity:.2e} W/(m K)")
print(f"Change of k by pore radiation: {100*cavity_change:+.3f} %")
print(f"Refractive index (rough): {refractive_index:.1f}")
print(f"Extinction coefficient (rough): {extinction/1e3:.0f} 1/mm")
print(f"Optical thickness of coating: {extinction*thickness:.1f}")
print(f"Photon conductivity of solid: {k_photon:.3f} W/(m K)")
print(f"Photon share relative to k (interior, no scattering): {100*k_photon/k_porous:+.1f} %")
print(f"One-stage structure, change of k: {100*(one_stage_ratio/ratio-1):+.2f} %")
print(f"Phonon mean free path (rough): {phonon_path*1e9:.0f} nm")
print(f"Smallest pore diameter: {smallest_diameter*1e9:.0f} nm")
print(f"Phonon path / smallest pore: {phonon_path/smallest_diameter:.3f}")
print(f"Flat pores 5:1, porosity of test cell: {flat_p:.3f}")
print(f"Flat pores 5:1, dilute coefficient: {flat_exponent:.2f}")
print(f"Flat pores 5:1, coating conductivity: {k_flat:.2f} W/(m K)")
print(f"Flat pores 5:1, change of k: {100*(k_flat/k_porous-1):+.0f} %")
print("success")
```

It prints:

```
Pore fraction in single-pore test: 0.01
Dilute coefficient, empty pore (numerical): 1.493
Dilute coefficient, ki/k=0.2 (numerical): 1.088
Dilute coefficient, ki/k=0.2 (formula): 1.091
Total pore volume added / box volume: 0.643
Porosity measured with random spheres: 0.470
Porosity from dp = (1-p) dphi: 0.474
Voxel cell, porosity of small pores: 0.125
Voxel cell, porosity of large pore: 0.268
Voxel k/k0, small pores only: 0.777
Voxel k/k0, large pore only: 0.636
Voxel k/k0, both: 0.492
Rule 'large pore sees porous host': 0.494
Rule 'large pore sees dense solid': 0.413
Porosity in step test: 0.50
k/k0 after 1 equal steps: 0.4000
k/k0 after 4 equal steps: 0.3681
k/k0 after 20 equal steps: 0.3566
k/k0 after 80 equal steps: 0.3542
k/k0 from (1-p)^(3/2): 0.3536
k/k0 if overlap is ignored, exp(-3p/2): 0.4724
k/k0 at p=0.5, ki/k0=0.2 (integrated): 0.5221
Dense conductivity: 2.00 W/(m K)
Coating porosity: 0.15
Coating thickness: 250 um
Hot face, cold face: 1400 K, 1200 K
Conductivity ratio k/k0: 0.7837
Porous conductivity: 1.567 W/(m K)
Heat flux, porous coating: 1.254 MW/m2
Heat flux, dense coating: 1.600 MW/m2
Dense thickness of equal resistance: 319 um
Porosity that halves k: 0.370
Pore gas conductivity (rough, bulk): 0.08 W/(m K)
Change of k by pore gas: +1.62 %
Largest pore diameter: 2.0 um
Radiative pore conductivity: 4.98e-04 W/(m K)
Change of k by pore radiation: +0.010 %
Refractive index (rough): 2.1
Extinction coefficient (rough): 30 1/mm
Optical thickness of coating: 7.5
Photon conductivity of solid: 0.098 W/(m K)
Photon share relative to k (interior, no scattering): +6.2 %
One-stage structure, change of k: +0.90 %
Phonon mean free path (rough): 1 nm
Smallest pore diameter: 100 nm
Phonon path / smallest pore: 0.010
Flat pores 5:1, porosity of test cell: 0.025
Flat pores 5:1, dilute coefficient: 2.10
Flat pores 5:1, coating conductivity: 1.42 W/(m K)
Flat pores 5:1, change of k: -9 %
success
```
